# Reading trap density and time constant from a MOS conductance peak

**Question**

I am working on an exercise about an n-type 4H-SiC MOS capacitor with an SiO2 gate oxide, held in depletion at 300 K. After removal of the oxide capacitance, the parallel conductance per area divided by angular frequency, $G_p/\omega$, has a peak of $1.6\times10^{-8}$ F/cm² at 10 kHz. I am told that the interface traps form a continuum in energy, and I must find their density $D$ and their time constant $\tau$.

I treated the traps as one capacitor $q^2D$ in series with one resistor. The loss then peaks at $\omega\tau=1$ with height $q^2D/2$, which gives $D=2.0\times10^{11}$ cm⁻² eV⁻¹ and $\tau=15.9$ µs. Both are marked wrong. What changes for a continuum, and how far can a single peak be trusted?

**Answer**

Your circuit describes traps that share one relaxation time. In a continuum the relaxation time depends on how full a trap is, and therefore on its energy. The individual loss peaks lie at different frequencies, so their sum is broader and its maximum is below half of $q^2D$.

**One trap level**

Let $f$ be the occupation of a trap, $n_s$ the electron density at the surface, $c$ the capture coefficient and $e$ the emission rate. I assume exchange with the conduction band alone:

$$\frac{df}{dt}=c\,n_s(1-f)-e f .$$

In equilibrium the right side vanishes, so $e=c\,n_s(1-f_0)/f_0$. The surface potential $\psi$ shifts trap and band edge together, so $e$ stays fixed while $n_s\propto e^{q\psi/kT}$ varies. For a small signal $\delta\psi\,e^{i\omega t}$ this means $\delta n_s/n_s=q\,\delta\psi/kT$, and to first order

$$i\omega\,\delta f=c\,\delta n_s(1-f_0)-(c\,n_s+e)\,\delta f .$$

Define $\tau=1/(c\,n_s)$, the capture time of an empty trap. The bracket becomes

$$c\,n_s+e=c\,n_s\left(1+\frac{1-f_0}{f_0}\right)=\frac{1}{f_0\tau}.$$

Multiplying the linearized equation by $f_0\tau$ and collecting $\delta f$ gives

$$\delta f=\frac{q\,\delta\psi}{kT}\,\frac{f_0(1-f_0)}{1+i\omega\tau f_0}.$$

The relaxation time is thus $f_0\tau$. For a trap at the Fermi level, $f_0=1/2$ and the relaxation time is $\tau/2$.

Electrons flowing from the bulk into the traps are a conventional current from surface to bulk, which is positive for positive $\delta\psi$. With $N$ traps per area it equals $qN\,i\omega\,\delta f$, so the admittance per area is

$$Y=i\omega\,\frac{q^2N}{kT}\,\frac{f_0(1-f_0)}{1+i\omega\tau f_0}.$$

This is your series circuit, with time constant $f_0\tau$.

**The continuum**

Replace $N$ by $D\,dE$ and integrate. I take $D$ and $c$ as constant over the few $kT$ that matter and let the energy limits go to infinity. The Fermi function obeys $f_0(1-f_0)\,dE=-kT\,df_0$, and $f_0$ falls from 1 to 0 as $E$ rises. The minus sign reverses the limits:

$$Y=i\omega q^2D\int_0^1\frac{df}{1+i\omega\tau f}=\frac{q^2D}{\tau}\ln(1+i\omega\tau).$$

With $x=\omega\tau$ and $\ln(1+ix)=\tfrac12\ln(1+x^2)+i\arctan x$, the real and imaginary parts give

$$\frac{G_p}{\omega}=q^2D\,\frac{\ln(1+x^2)}{2x},\qquad C_{it}=q^2D\,\frac{\arctan x}{x}.$$

At low frequency $C_{it}\to q^2D$ and the loss tends to $q^2D\,x/2$: the traps follow the signal almost without lag. At high frequency the loss falls as $(\ln x)/x$, more slowly than the $1/x$ of a single level. The reason lies in the traps above the Fermi level. A level with $xf_0\gg1$ adds a loss proportional to $(1-f_0)/x$, which is nearly the same from a few $kT$ above the Fermi level up to about $kT\ln x$. This energy range widens with frequency and supplies the logarithm.

**The maximum**

Write $L(x)=\ln(1+x^2)/(2x)$ and $u=1+x^2$. Then

$$L'(x)=\frac{1}{1+x^2}-\frac{\ln(1+x^2)}{2x^2}=-\frac{h(u)}{2x^2},\qquad h(u)=\ln u-2+\frac2u .$$

Since $h(1)=0$ and $h'(u)=(u-2)/u^2$, $h$ first falls below zero, turns at $u=2$, and then rises without bound. It has one root above $u=1$. There $L'$ changes from positive to negative, so the root is the one maximum of the loss.

To solve $h=0$, put $v=1/u$. Then $\ln v-2v=-2$, or $(-2v)e^{-2v}=-2e^{-2}$. Because $u>2$ means $-2v>-1$, the principal branch of the Lambert function applies: $v=-\tfrac12W_0(-2e^{-2})$. This gives

$$x_p=\sqrt{1/v-1}=1.980 .$$

At the root $\ln(1+x_p^2)=2x_p^2/(1+x_p^2)$, so the height is

$$L(x_p)=\frac{x_p}{1+x_p^2}=0.4024 .$$

As a test, the nonlinear rate equation was integrated in time for a set of levels, at $x=x_p$ and with a potential amplitude of $0.02\,kT/q$. It also gives 0.4024.

**Your numbers**

If $D$ is counted per eV, one factor of $q$ converts joules to eV, and $q^2D$ becomes $1.602\times10^{-19}$ C times $D$, in F/cm². Hence

$$D=\frac{1.6\times10^{-8}}{0.4024\times1.602\times10^{-19}}=2.5\times10^{11}\ \text{cm}^{-2}\,\text{eV}^{-1}.$$

The angular frequency is $2\pi\times10^4=6.283\times10^4$ s⁻¹, so

$$\tau=\frac{1.980}{6.283\times10^4\ \text{s}^{-1}}=31.5\ \text{µs}\approx32\ \text{µs}.$$

Your 15.9 µs is close to $\tau/2=15.8$ µs, the relaxation time of a trap at the Fermi level. The factor of two in time is therefore mostly a matter of which time is called $\tau$. The density differs because 0.402 replaces 0.5.

The two results are not equally firm. $D$ is proportional to the peak height, so a 1% error in height is a 1% error in $D$. The top of the peak is flat, however: the loss stays within 1% of its maximum from 8.3 to 12.1 kHz. Placing the peak anywhere in that range would give $\tau$ between 26 and 38 µs.

**What energy has been probed?**

The loss at the peak comes from traps centred 9 meV below the Fermi level, with an rms width of 38 meV. The result is approximately an average of $D$ over that window, weighted by each trap's share of the loss.

Locating the window below the conduction band needs either the surface potential, for example from capacitance–voltage data, or a capture cross-section $\sigma$. The peak supplies neither. Take $\sigma=10^{-15}$ cm² as a rough value, with thermal velocity $v=1.85\times10^7$ cm/s and $c=\sigma v$:

$$n_s=\frac{1}{\sigma v\tau}=1.7\times10^{12}\ \text{cm}^{-3}.$$

With a band density of states $N_c=1.9\times10^{19}$ cm⁻³ and $kT=25.85$ meV,

$$E_C-E_F=kT\ln\frac{N_c}{n_s}=0.42\ \text{eV}.$$

A cross-section ten times smaller would make this depth 60 meV smaller.

**Removing the oxide first**

The formula applies to $G_p$, not to the terminal conductance $G_m$. The oxide is in series with the depletion layer and the traps, so with terminal admittance $Y_m=G_m+i\omega C_m$,

$$Y_p=\left(\frac1{Y_m}-\frac1{i\omega C_{ox}}\right)^{-1}=\frac{i\omega C_{ox}(G_m+i\omega C_m)}{-G_m+i\omega(C_{ox}-C_m)}.$$

Multiply numerator and denominator by the conjugate of the denominator. In the product $(G_m+i\omega C_m)[-G_m-i\omega(C_{ox}-C_m)]$ the imaginary part is $-\omega C_{ox}G_m$. The prefactor $i\omega C_{ox}$ turns it into the real part $\omega^2C_{ox}^2G_m$, and after division by $\omega$

$$\frac{G_p}{\omega}=\frac{C_{ox}^2\,(G_m/\omega)}{(G_m/\omega)^2+(C_{ox}-C_m)^2}.$$

For a 50 nm oxide and doping of $10^{16}$ cm⁻³, the model predicts $C_{ox}=69.06$, $C_m=37.65$ and $G_m/\omega=3.349$ nF/cm² at 10 kHz. The formula then returns

$$\frac{69.06^2\times3.349}{3.349^2+31.41^2}=16.0\ \text{nF/cm}^2,$$

as it should. The uncorrected $G_m/\omega$ peaks at 14.0 kHz with 3.45 nF/cm². Read as if it were $G_p/\omega$, it would give $D=5.4\times10^{10}$ cm⁻² eV⁻¹ and $\tau=22.5$ µs. The correction is also sensitive to its input: with the terminal data fixed, taking $C_{ox}$ 5% too low raises $G_p/\omega$ at 10 kHz by 14%, and 5% too high lowers it by 10%.

**How far to trust one peak**

Two numbers can always be fitted by two parameters, so the peak cannot confirm the model. Its width can test it. Measure the loss at 2 and 50 kHz and divide by the peak value:

- uniform continuum: 0.46 and 0.58;
- single level: 0.38 at both;
- continuum with 52 mV rms fluctuation of surface potential, averaged behind a common oxide capacitance as described below: 0.82 and 0.83.

A density of a few $10^{11}$ cm⁻² eV⁻¹ is a plausible order of magnitude for SiO2 on SiC, although real values depend strongly on energy and processing. The peak counts only traps with a time constant near 32 µs: traps at the same energy with a much larger cross-section peak at far higher frequency and are not included in this $D$. The assumption to doubt first in a real device is the uniform surface potential, since randomly placed oxide charge makes it vary from place to place. A local potential shift $s$, in units of $kT/q$, multiplies $n_s$ by $e^s$ and hence $\tau$ by $e^{-s}$. I model the variation by averaging $L(xe^{-s})$ over a Gaussian distribution of $s$ with zero mean. For the same measured peak, 26 mV rms gives $D=3.1\times10^{11}$ cm⁻² eV⁻¹ and $\tau=35$ µs, while 52 mV gives $4.2\times10^{11}$ and 39 µs. The latter density is 70% above the ideal reading. This average places all patches behind one common oxide capacitance. If each patch instead has its own oxide and depletion capacitance in series, $D$ changes by only about 3% or less in this example, but $\tau$ becomes about 30 µs and 21 µs when each patch's depletion capacitance follows its local band bending (with $\sigma=10^{-15}$ cm² fixing the mean), or about 31 µs and 25 µs when it is held at the mean value. With fluctuations, therefore, even the direction in which $\tau$ shifts depends on the model.

Two other departures change $\tau$ by a larger fraction than $D$ in the cases below:

- **Sloping density.** If $D$ rises by a factor $e$ per 0.10 eV towards the conduction band, its value at the Fermi level is still $2.5\times10^{11}$ cm⁻² eV⁻¹, but $\tau$ becomes 43 µs. More of the traps are then fast ones above the Fermi level. The loss ratios at 2 and 50 kHz change only to 0.50 and 0.65, so the width test needs accurate data to reveal such a slope. If $D$ instead falls at the same rate towards the band, the peak gives $2.0\times10^{11}$ cm⁻² eV⁻¹ at the Fermi level and 25 µs, so both results shift.
- **Traps inside the oxide.** Tunnelling multiplies $\tau$ by ten over about 0.2 nm, for an assumed mass of 0.40 electron masses and a barrier of 3.1 eV. Traps spread evenly over that depth give $D=2.8\times10^{11}$ cm⁻² eV⁻¹ and a time constant of 11 µs for those at the interface itself.

Smaller effects are a surface-potential amplitude of 15 mV, which lowers the loss at $x_p$ by 3%, and a series resistance of 0.01 Ω cm², which changes the extracted loss at 10 kHz by less than 0.1%. Holes are negligible in this equilibrium estimate because the Fermi level at the surface lies far above midgap. The depletion charge alone puts 0.07 MV/cm across the oxide, far below breakdown at roughly 10 MV/cm.

Temperature matters much more. If the Fermi level at the surface is kept 0.42 eV below the band and $\sigma$ does not change, heating to 450 K shortens $\tau$ to 63 ns and moves the peak to 5 MHz. A sweep from 1 to 100 kHz would then miss this peak. The remaining values for this example are in the numerical output below.

## Computed values

```
given peak Gp/omega = 1.60e-08 F/cm2
given peak frequency = 10.0 kHz
angular frequency = 6.2832e+04 rad/s
x at peak = 1.9803; by energy sum 1.9803
peak height/(q^2 D) = 0.4024
same by time integration = 0.4024
trap density D = 2.482e+11 cm^-2 eV^-1
time constant tau = 31.52 us
relaxation time at Fermi level = 15.75 us
q^2 D = 39.76 nF/cm2
trap capacitance at peak = 22.15 nF/cm2
loss/peak at fp/5 and 5fp: 0.457, 0.577
single level, both sides: 0.385
within 1% of peak: 8.34 to 12.06 kHz
tau if peak read there: 26.1 to 37.8 us
mean energy of loss - E_F = -9.4 meV
rms energy width of loss = 37.9 meV
T = 300 K, kT = 25.85 meV
SiC: mass 0.40 m_e, 3 valleys, gap 3.26 eV
permittivities SiC, SiO2: 9.7, 3.9
doping 1.0e+16 cm^-3, oxide 50 nm
cross-section = 1.0e-15 cm2
N_c = 1.90e+19 cm^-3, v_th = 1.85e+07 cm/s
surface electrons n_s = 1.72e+12 cm^-3
trap depth E_C - E_F = 0.419 eV
depth change, sigma/10 = -60 meV
band bending = 0.224 V
C_ox = 69.06, C_D = 58.90 nF/cm2
C_m at 10 kHz = 37.65 nF/cm2
G_m at 10 kHz = 210.40 uS/cm2
G_m/omega at 10 kHz = 3.349 nF/cm2
raw G_m/omega peak = 3.452 nF/cm2 at 13.98 kHz
D if oxide not removed = 5.36e+10 cm^-2 eV^-1
tau if oxide not removed = 22.5 us
Gp error, C_ox -5%/+5%: +13.6/-10.3 %
Gp error, 0.01 ohm cm2 in series: +0.025 %
fluctuation 26 mV rms: x 2.222, height 0.3259
  gives D 3.06e+11 cm^-2 eV^-1, tau 35.4 us
fluctuation 52 mV rms: x 2.426, height 0.2370
  gives D 4.21e+11 cm^-2 eV^-1, tau 38.6 us
52 mV: loss/peak at fp/5, 5fp: 0.821, 0.826
tunnelling: mass 0.40 m_e, barrier 3.12 eV
depth for tenfold tau = 0.201 nm
traps over 0.2 nm: x 0.692, height 0.3581
  gives D 2.79e+11 cm^-2 eV^-1, interface tau 11.0 us
D rising e-fold per 0.10 eV: x 2.699, height 0.4008
  gives D(E_F) 2.49e+11 cm^-2 eV^-1, tau 43.0 us
15 mV surface amplitude: loss change -2.92 %
log10(p_s/n_s) = -40.6
degeneracy: n_s/N_c = 9.0e-08, N_d/N_c = 5.3e-04
oxide field from depletion charge = 0.068 MV/cm
same depth at 450 K: tau 62.8 ns, peak 5.02 MHz
```
